# When the Closed-Shell LYP Correlation Energy Density Turns Positive: verification in Python

```python
"""
Result under test: the closed-shell LYP correlation energy density in the
Miehlich (gradient-only) form is positive exactly when s > s_c(rs), with
    s_c^2 = (27/5) (1 + exp(c x)/(b CF)) / (3 + 7 delta),
    x = rho^(-1/3) = (4 pi/3)^(1/3) rs,  delta = c x + d x/(1 + d x),
    CF = (3/10)(3 pi^2)^(2/3),  s = |grad rho| / (2 (3 pi^2)^(1/3) rho^(4/3)).
a, b, c, d are the LYP parameters; Hartree atomic units throughout.
The local sign depends on the form chosen; the total energy does not.
"""
import numpy as np
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from pyscf.dft import libxc

a, b, c, d = 0.04918, 0.132, 0.2533, 0.349
CF = 0.3 * (3 * np.pi**2) ** (2 / 3)
K = 1 / (b * CF)


def density(rs):
    return 3 / (4 * np.pi * rs**3)


def gradient_squared(rho, s):
    return (2 * (3 * np.pi**2) ** (1 / 3) * rho ** (4 / 3) * s) ** 2


def miehlich_spin(ra, rb, gaa, gbb, gtot):
    """Spin-resolved Miehlich form, energy per volume.
    gaa, gbb, gtot: squared gradients of up, down and total density."""
    r = ra + rb
    x = r ** (-1 / 3)
    delta = c * x + d * x / (1 + d * x)
    omega = np.exp(-c * x) / (1 + d * x) * r ** (-11 / 3)
    inner = (2 ** (11 / 3) * CF * (ra ** (8 / 3) + rb ** (8 / 3))
             + (47 - 7 * delta) / 18 * gtot
             - (5 / 2 - delta / 18) * (gaa + gbb)
             - (delta - 11) / 9 * (ra * gaa + rb * gbb) / r)
    outer = (-2 / 3 * r**2 * gtot + (2 / 3 * r**2 - ra**2) * gbb
             + (2 / 3 * r**2 - rb**2) * gaa)
    return (-4 * a / (1 + d * x) * ra * rb / r
            - a * b * omega * (ra * rb * inner + outer))


def miehlich(rho, g):
    return miehlich_spin(rho / 2, rho / 2, g / 4, g / 4, g)


def laplacian_form(rho, g, lap):
    """Original closed-shell LYP energy per volume, with the Laplacian."""
    x = rho ** (-1 / 3)
    tw = (g / rho - lap) / 8
    bracket = CF * rho ** (5 / 3) - 2 * tw + tw / 9 + lap / 18
    return -a / (1 + d * x) * (
        rho + b * rho ** (-2 / 3) * bracket * np.exp(-c * x))


def x_delta(rs):
    x = (4 * np.pi / 3) ** (1 / 3) * rs
    return x, c * x + d * x / (1 + d * x)


def s_formula(rs):
    x, delta = x_delta(rs)
    return np.sqrt(27 / 5 * (1 + K * np.exp(c * x)) / (3 + 7 * delta))


def s_root(rs):
    """Sign change found by search in the unreduced spin-resolved form."""
    rho = density(rs)
    f = lambda u: miehlich(rho, gradient_squared(rho, np.exp(u))) / rho
    return np.exp(brentq(f, -2.0, 30.0, xtol=1e-13))


def s_libxc(rs):
    rho = density(rs)

    def f(s):
        grad = np.sqrt(gradient_squared(rho, s))
        data = np.array([[rho], [grad], [0.0], [0.0]])
        return float(np.ravel(libxc.eval_xc(",LYP", data, spin=0, deriv=1)[0])[0])
    return brentq(f, 0.1, 20.0, xtol=1e-12)


# Critical gradient against two independent evaluations
table = [0.1, 0.5, 1.0, 2.0, 3.0, 5.0, 10.0]
for rs in table:
    assert abs(s_root(rs) / s_formula(rs) - 1) < 1e-10
    assert abs(s_libxc(rs) / s_formula(rs) - 1) < 1e-7

# Positive exactly above the threshold, at random points
rng = np.random.default_rng(1)
rs_rand = 10 ** rng.uniform(-2, 1, 3000)
s_rand = rng.uniform(0, 6, 3000)
rho_rand = density(rs_rand)
positive = miehlich(rho_rand, gradient_squared(rho_rand, s_rand)) > 0
assert np.array_equal(positive, s_rand > s_formula(rs_rand))
assert 0 < positive.sum() < positive.size

# Limits of high and low density
s_high = np.sqrt(9 / 5 * (1 + K))
assert abs(s_root(1e-6) / s_high - 1) < 1e-5
x100, _ = x_delta(100.0)
s_low = np.sqrt(27 / 5 * K * np.exp(c * x100) / (10 + 7 * c * x100))
assert abs(s_root(100.0) / s_low - 1) < 1e-3  # next term is of order 1/x^2


# One minimum: stationarity condition against direct minimization
def stationarity(rs):
    x, delta = x_delta(rs)
    e = K * np.exp(c * x)
    slope = c + d / (1 + d * x) ** 2
    return c * e / (1 + e) - 7 * slope / (3 + 7 * delta)


rs_min = brentq(stationarity, 0.01, 20)
s_min = s_formula(rs_min)
direct = minimize_scalar(s_root, bounds=(0.5, 5), method="bounded",
                         options={"xatol": 1e-7})
assert abs(direct.x - rs_min) < 1e-4 and abs(direct.fun - s_min) < 1e-9
scan = np.array([s_root(r) for r in np.geomspace(1e-3, 50, 200)])
assert np.sum(np.diff(np.sign(np.diff(scan))) != 0) == 1

# Two electrons in one exponential orbital
zeta = 1.7


def orbital_density(r):
    rho = 2 * zeta**3 / np.pi * np.exp(-2 * zeta * r)
    return rho, (2 * zeta * rho) ** 2, (4 * zeta**2 - 4 * zeta / r) * rho


def eps_m(r):
    rho, g, _ = orbital_density(r)
    return miehlich(rho, g) / rho


def eps_l(r):
    rho, g, lap = orbital_density(r)
    return laplacian_form(rho, g, lap) / rho


r_in, r_out = brentq(eps_m, 0.5, 2.2), brentq(eps_m, 2.2, 5.0)
r_lap = brentq(eps_l, 0.01, 0.5)
r_grid = np.linspace(0.005, 8, 4000)
assert np.sum(np.diff(np.sign(eps_m(r_grid))) != 0) == 2
assert np.sum(np.diff(np.sign(eps_l(r_grid))) != 0) == 1
assert eps_l(0.5 * r_lap) > 0 > eps_m(0.5 * r_lap)
r_mid = 0.5 * (r_in + r_out)
assert eps_m(r_mid) > 0 > eps_l(r_mid)


def rs_and_s(r):
    rho, g, _ = orbital_density(r)
    rs = (3 / (4 * np.pi * rho)) ** (1 / 3)
    return rs, np.sqrt(g / gradient_squared(rho, 1.0))


for r in (r_in, r_out):
    rs_r, s_r = rs_and_s(r)
    assert abs(s_r / s_formula(rs_r) - 1) < 1e-8


def integrate(eps, lo, hi):
    f = lambda r: 4 * np.pi * r**2 * orbital_density(r)[0] * eps(r)
    return quad(f, lo, hi, epsabs=1e-12, epsrel=1e-10, limit=200)[0]


E_inner = integrate(eps_m, 0, r_in)
E_shell = integrate(eps_m, r_in, r_out)
E_tail = integrate(eps_m, r_out, 15)
E_total = E_inner + E_shell + E_tail
E_lap = (integrate(eps_l, 1e-10, r_lap) + integrate(eps_l, r_lap, 3)
         + integrate(eps_l, 3, 15))
assert abs(E_total - E_lap) < 1e-8
assert E_shell > 0 and E_inner < 0 and E_tail < 0

# Periodic density whose total LYP correlation energy is positive
rs_mean, amp = 2.0, 0.5
n0 = density(rs_mean)
phase = 2 * np.pi * np.arange(512) / 512
rho_p = n0 * (1 + amp * np.cos(phase))
g_unit = (n0 * amp * np.sin(phase)) ** 2
lap_unit = -n0 * amp * np.cos(phase)


def mean_miehlich(q):
    return np.mean(miehlich(rho_p, q**2 * g_unit)) / n0


def mean_laplacian(q):
    return np.mean(laplacian_form(rho_p, q**2 * g_unit, q**2 * lap_unit)) / n0


I0 = -mean_miehlich(0.0)
I1 = mean_miehlich(1.0) + I0
q_c = np.sqrt(I0 / I1)
q_c_lap = brentq(mean_laplacian, 0.1, 100)
assert abs(q_c / q_c_lap - 1) < 1e-9
assert mean_laplacian(0.9 * q_c) < 0 < mean_laplacian(1.2 * q_c)
assert abs(mean_laplacian(1.2 * q_c) - mean_miehlich(1.2 * q_c)) < 1e-11
kF = (3 * np.pi**2 * n0) ** (1 / 3)
s_peak = np.sqrt(np.max(q_c**2 * g_unit / gradient_squared(rho_p, 1.0)))

print(f"LYP a, b, c, d (a.u.): {a}, {b}, {c}, {d}")
print(f"CF (a.u.): {CF:.6f}")
print(f"1/(b CF) (dimensionless): {K:.6f}")
print("rs (bohr), x (bohr), delta, s_c (dimensionless):")
for rs in table:
    x, delta = x_delta(rs)
    print(f"  {rs:5.1f}  {x:8.4f}  {delta:7.4f}  {s_formula(rs):8.4f}")
print(f"s_c in the limit rs -> 0: {s_high:.4f}")
print(f"minimum of s_c: {s_min:.4f} at rs = {rs_min:.4f} bohr")
x2, delta2 = x_delta(2.0)
print(f"rs=2: density (bohr^-3): {density(2.0):.6f}")
print(f"rs=2: exp(c x): {np.exp(c * x2):.4f}")
print(f"rs=2: 3 + 7 delta: {3 + 7 * delta2:.4f}")
print(f"rs=2: s_c squared: {s_formula(2.0)**2:.4f}")
for s in (0.0, 1.0, 2.0):
    e = miehlich(density(2.0), gradient_squared(density(2.0), s)) / density(2.0)
    print(f"rs=2, s={s:.0f}: energy per electron (hartree): {e:.6f}")
print(f"orbital exponent (1/bohr): {zeta}")
for name, r in (("inner", r_in), ("outer", r_out)):
    rs_r, s_r = rs_and_s(r)
    print(f"{name} radius of positive shell (bohr): {r:.4f}")
    print(f"  there rs (bohr) = {rs_r:.4f}, s = {s_r:.4f}")
print(f"E_c inside the shell's inner radius (hartree): {E_inner:.6f}")
print(f"E_c from the positive shell (hartree): {E_shell:.6f}")
print(f"E_c beyond the outer radius (hartree): {E_tail:.3e}")
print(f"E_c total, Miehlich form (hartree): {E_total:.6f}")
print(f"E_c total, Laplacian form (hartree): {E_lap:.6f}")
print(f"Laplacian form positive only below r (bohr): {r_lap:.4f}")
print(f"periodic density: mean rs (bohr) {rs_mean}, amplitude {amp}")
print(f"periodic: kF of mean density (1/bohr): {kF:.4f}")
print(f"periodic: I0 (hartree per electron): {I0:.6f}")
print(f"periodic: I1 (hartree bohr^2 per electron): {I1:.6e}")
print(f"periodic: q_c (1/bohr): {q_c:.4f}")
print(f"periodic: q_c / kF: {q_c / kF:.4f}")
print(f"periodic: largest s at q_c: {s_peak:.4f}")
print(f"periodic: E_c per electron at 1.2 q_c (hartree): "
      f"{mean_miehlich(1.2 * q_c):.6f}")
print("ALL CHECKS PASSED")
```

Output:

```
LYP a, b, c, d (a.u.): 0.04918, 0.132, 0.2533, 0.349
CF (a.u.): 2.871234
1/(b CF) (dimensionless): 2.638502
rs (bohr), x (bohr), delta, s_c (dimensionless):
    0.1    0.1612   0.0941    2.3521
    0.5    0.8060   0.4237    1.9581
    1.0    1.6120   0.7684    1.7896
    2.0    3.2240   1.3461    1.7407
    3.0    4.8360   1.8529    1.8371
    5.0    8.0600   2.7793    2.2645
   10.0   16.1199   4.9323    4.7615
s_c in the limit rs -> 0: 2.5592
minimum of s_c: 1.7341 at rs = 1.7065 bohr
rs=2: density (bohr^-3): 0.029842
rs=2: exp(c x): 2.2629
rs=2: 3 + 7 delta: 12.4226
rs=2: s_c squared: 3.0301
rs=2, s=0: energy per electron (hartree): -0.027018
rs=2, s=1: energy per electron (hartree): -0.018101
rs=2, s=2: energy per electron (hartree): 0.008648
orbital exponent (1/bohr): 1.7
inner radius of positive shell (bohr): 1.3520
  there rs (bohr) = 1.9634, s = 1.7392
outer radius of positive shell (bohr): 3.2311
  there rs (bohr) = 16.5161, s = 14.6300
E_c inside the shell's inner radius (hartree): -0.049895
E_c from the positive shell (hartree): 0.005949
E_c beyond the outer radius (hartree): -4.970e-06
E_c total, Miehlich form (hartree): -0.043951
E_c total, Laplacian form (hartree): -0.043951
Laplacian form positive only below r (bohr): 0.0919
periodic density: mean rs (bohr) 2.0, amplitude 0.5
periodic: kF of mean density (1/bohr): 0.9596
periodic: I0 (hartree per electron): 0.027419
periodic: I1 (hartree bohr^2 per electron): 3.394966e-04
periodic: q_c (1/bohr): 8.9869
periodic: q_c / kF: 9.3655
periodic: largest s at q_c: 3.0138
periodic: E_c per electron at 1.2 q_c (hartree): 0.012064
ALL CHECKS PASSED
```
